\section*{Shot Noise of Sequential Tunnelling Through One Oxide Trap, part 1}

(Sections cited here and not found follow in the second part.)

\section{Counting electrons through one trap}

Q: An electron crosses the oxide by tunnelling into a trap and then tunnelling out. Both events are random. Why should the current have anything but the full noise of independent arrivals?

A: Each jump is random, but successive jumps are not independent. Once an electron has left, the trap is empty, and no second electron can leave until another has entered. That enforced wait makes the stream more regular. How much more regular depends on two rates.

Let the trap be empty, $n=0$, or hold one extra electron, $n=1$. An empty trap is filled from the cathode with probability $a\,dt$ in a short time $dt$. A filled trap is emptied to the anode with probability $b\,dt$. I take $a$ and $b$ to be constant and independent of earlier jumps. Large bias means here that jumps back to the cathode, and jumps from the anode into the trap, can be neglected. A second extra electron is excluded by its charging energy, and no other current flows in parallel.

Q: Then what is the mean current, before we discuss its noise?

A: Let $p(t)$ be the probability that the trap is filled. It gains when an empty trap fills and loses when a filled one empties:
\begin{equation}
\frac{dp}{dt}=a(1-p)-bp=a-\gamma p,\qquad \gamma=a+b .
\label{eq:master}
\end{equation}
Setting the derivative to zero gives the stationary occupation $P=a/\gamma$. Electrons leave at the rate $b$ times the probability that one is there, so
\begin{equation}
I=bP=\frac{ab}{a+b}.
\label{eq:current}
\end{equation}
I use atomic units in the algebra, $e=\hbar=m_e=1$, so $I$ is both a number of electrons per unit time and the magnitude of the current. Equivalently, $1/I=1/a+1/b$: the mean time per electron is the mean wait for entry plus the mean wait for exit.

Q: Before you calculate a noise, say what you will compare it with. Factors of two are easily lost in spectral densities.

A: Let $N$ be the number of exits in a time $t$, and let $C(\tau)$ be the covariance of the current at two times separated by $\tau$. The variance of the integrated current is
\begin{equation}
\mathrm{Var}\,N=\int_0^t\!dt_1\int_0^t\!dt_2\,C(t_1-t_2)
=\int_{-t}^{t}(t-|\tau|)C(\tau)\,d\tau .
\end{equation}
The factor $t-|\tau|$ is the length of the set of time pairs with separation $\tau$. If $C$ decays, division by $t$ gives $\int_{-\infty}^{\infty}C\,d\tau$ at long times. The one-sided spectral density, defined for positive frequencies, is twice the Fourier integral of $C$. Hence
\begin{equation}
S(0)=2\lim_{t\to\infty}\frac{\mathrm{Var}\,N}{t}=2IF,
\qquad
F=\lim_{t\to\infty}\frac{\mathrm{Var}\,N}{It}.
\label{eq:noise}
\end{equation}
Independent arrivals have $\mathrm{Var}\,N=It$, hence $F=1$. In SI units $S(0)=2eIF$, with $I$ in amperes.

Q: Now show me the dependence between exits. I want more than the word ``regular''.

A: Suppose an exit has just occurred, and measure $\tau$ from that moment. The trap is then empty, whatever happened before, so \eqref{eq:master} must be solved with $p(0)=0$. The deviation from the stationary value obeys $d(p-P)/d\tau=-\gamma(p-P)$ and starts at $-P$. Therefore
\begin{equation}
p(\tau)=\frac{a}{\gamma}\left(1-e^{-\gamma\tau}\right),
\qquad
b\,p(\tau)=I\left(1-e^{-\gamma\tau}\right).
\label{eq:conditional}
\end{equation}
The second expression is the exit rate at time $\tau$, given an exit at time zero. It starts at zero and recovers to $I$ in a time of order $1/\gamma$. Independent exits would have the rate $I$ at all $\tau$.

Q: A suppressed rate at short times need not matter at zero frequency. Why does the effect survive in a long count?

A: Because every exit suppresses its successors, and the number of exits grows with $t$. Divide the counting time into intervals so short that each holds at most one exit, and write $N=\sum_i\delta N_i$ with $\delta N_i=0$ or $1$. The stationary process has $\langle\delta N_i\rangle=I\,dt$. Since $\delta N_i^2=\delta N_i$, the variance of one interval is $I\,dt-I^2dt^2$, whose second term vanishes in the sum as $dt\to0$.

For two intervals separated by $\tau>0$, the probability of an exit in both is $I\,dt$ times the conditional probability from \eqref{eq:conditional}. Their covariance is
\begin{equation}
I\,dt\;I(1-e^{-\gamma\tau})\,dt-(I\,dt)^2
=-I^2e^{-\gamma\tau}\,dt^2 .
\end{equation}
It is negative. Each pair occurs twice in the square of the sum, and separations near $\tau$ are available over a length $t-\tau$. Thus
\begin{equation}
\mathrm{Var}\,N=It-2I^2\int_0^t(t-\tau)e^{-\gamma\tau}\,d\tau .
\label{eq:varint}
\end{equation}
The two parts of the integral are
\begin{align}
\int_0^t t\,e^{-\gamma\tau}d\tau
&=\frac{t}{\gamma}\left(1-e^{-\gamma t}\right),\\
\int_0^t \tau e^{-\gamma\tau}d\tau
&=\frac{1-e^{-\gamma t}}{\gamma^2}-\frac{t e^{-\gamma t}}{\gamma}.
\end{align}
On subtraction the terms $te^{-\gamma t}/\gamma$ cancel, and
\begin{equation}
\mathrm{Var}\,N=It-2I^2\left[\frac{t}{\gamma}
-\frac{1-e^{-\gamma t}}{\gamma^2}\right].
\label{eq:variance}
\end{equation}

Q: What does this say if I count for too short a time?

A: For $\gamma t\ll1$, expand the exponential to second order. The bracket becomes $t^2/2$, and $\mathrm{Var}\,N\simeq It-I^2t^2$. That is the variance of a single yes-or-no event with probability $It$. Its ratio to the mean tends to one, so a very short count does not reveal the regularity.

For $\gamma t\gg1$, the part of \eqref{eq:variance} that grows with $t$ gives
\begin{equation}
F=1-\frac{2I}{\gamma}=1-\frac{2ab}{(a+b)^2}.
\end{equation}
Put both terms over the same denominator and use $(a+b)^2-2ab=a^2+b^2$:
\begin{equation}
F=\frac{a^2+b^2}{(a+b)^2}.
\label{eq:fano}
\end{equation}
A long but finite count has the ratio $F+(1-F)/(\gamma t)$, apart from exponentially small terms. This follows from dividing \eqref{eq:variance} by $It$ and using $2I/\gamma=1-F$.

Q: You counted electrons reaching the anode. My ammeter does not do that. It sees a current as soon as an electron moves inside the oxide.

A: That changes the time-dependent signal but not its zero-frequency noise. In a planar oxide of thickness $d$ with a uniform applied field, an electron moved by $\Delta x$ takes the energy $V\Delta x/d$ from a source of voltage $V$. The source must therefore pass the charge $\Delta x/d$. A trap at distance $x$ from the cathode gives a fraction $\alpha=x/d$ on entry and $1-\alpha$ on exit.

If $N_{\mathrm{in}}$ electrons have entered, conservation of charge requires $N_{\mathrm{in}}-N=n(t)-n(0)\equiv\Delta n$. The external charge is
\begin{equation}
Q=\alpha N_{\mathrm{in}}+(1-\alpha)N=N+\alpha\,\Delta n .
\end{equation}
Its variance is
\begin{equation}
\mathrm{Var}\,Q=\mathrm{Var}\,N+2\alpha\,\mathrm{Cov}(N,\Delta n)
+\alpha^2\,\mathrm{Var}\,\Delta n .
\end{equation}
Since $\Delta n$ lies between $-1$ and $1$, its variance is at most one. The covariance is then at most $\sqrt{\mathrm{Var}\,N}$ in magnitude, which grows as $\sqrt t$. After division by $t$, both extra terms vanish at long times. Entrance counting, exit counting and the external circuit have the same $F$.

Q: The argument uses a limit. Has the full distribution of counts been followed without using the formula?

A: Yes. The probabilities of all pairs $(N,n)$ were propagated for $(a,b)=(1,0.3)$, $(2,1)$, $(1,1)$ and $(0.2,3)$, in inverse units of time. The increase of $\mathrm{Var}\,Q$ between times 15 and 30, divided by the increase of the mean, was compared with \eqref{eq:fano} for $\alpha=0$, $0.4$ and $1$. The largest absolute difference in $F$ was $6\times10^{-11}$.

Q: Can I understand the result without correlation functions?

A: Consider the time $T$ between successive exits. It is a wait for entry followed by an independent wait for exit. The chance that entry has not happened after time $s$ is $e^{-as}$. Integrating by parts, the mean wait is $\int_0^\infty e^{-as}ds=1/a$ and the mean square is $\int_0^\infty2s\,e^{-as}ds=2/a^2$. The variance is therefore $2/a^2-1/a^2=1/a^2$. The exit wait has mean $1/b$ and variance $1/b^2$.

Let $\bar T$ and $\sigma^2$ be the mean and variance of $T$. After many cycles, the accumulated time at fixed $N$ has spread $\sigma\sqrt N$. A spread in time corresponds to a spread in count smaller by the factor $\bar T$, and $N\simeq t/\bar T$. The variance of the count is then $\sigma^2t/\bar T^3$, while its mean is $t/\bar T$. Their ratio is
\begin{equation}
F=\frac{\sigma^2}{\bar T^2}
=\frac{1/a^2+1/b^2}{(1/a+1/b)^2}
=\frac{a^2+b^2}{(a+b)^2}.
\end{equation}
The last step multiplies numerator and denominator by $a^2b^2$. This argument is heuristic in exchanging the two spreads. The direct variance calculation above supplies the proof.

Q: So two random steps in series are quieter than one. Can the noise fall as low as I like?

A: Not with one intermediate state and these rates. Write $a^2+b^2=\frac12[(a+b)^2+(a-b)^2]$. Then
\begin{equation}
F=\frac12\left[1+\left(\frac{a-b}{a+b}\right)^2\right].
\label{eq:half}
\end{equation}
The square is non-negative, so $F\geq1/2$, with equality at $a=b$. For finite positive rates the square is below one, so $F<1$.

If $a\ll b$, the trap is usually empty, and an electron leaves soon after entering. The slow entry process sets the random timing, and $F\simeq1-2a/b$. If $a\gg b$, the trap is usually full, the exit process sets the timing, and $F\simeq1-2b/a$. Both limits approach the noise of one random step.

Q: If I measure both current and noise, can I recover the two rates?

A: You can recover the pair, but not which member is which. Equation \eqref{eq:fano} is unchanged when $a$ and $b$ are exchanged, and so is \eqref{eq:current}. From $F=1-2I/\gamma$,
\begin{equation}
\gamma=\frac{2I}{1-F}.
\end{equation}
Equation \eqref{eq:half} gives $|a-b|=\gamma\sqrt{2F-1}$. The two rates are therefore
\begin{equation}
\frac{\gamma}{2}\left(1\pm\sqrt{2F-1}\right).
\end{equation}
Another measurement or a model of the barrier must decide which one belongs to entry.

Q: Where has the electron's spin gone?

A: It is inside $a$. If an empty, spin-degenerate level accepts either spin at rate $a_1$, then $a=2a_1$. After one electron has entered, charging blocks the other spin. The one electron present leaves at rate $b$, taken to be the same for both spins, as it is for non-magnetic electrodes.

If the charging energy did not block the second electron, and the two spins tunnelled independently, each would form its own channel with rates $a_1=a/2$ and $b$. The variances of independent channels add, as do their means. Two equal channels therefore have the Fano factor of one channel:
\begin{equation}
F_{\mathrm{two}}=\frac{(a/2)^2+b^2}{(a/2+b)^2}.
\label{eq:two}
\end{equation}
For $a=b$ this is $5/9\simeq0.556$, not $1/2$. The exclusion of a second electron is thus a real condition for using \eqref{eq:fano} with the total rate $a$.

Q: And if the bias is not large enough?

A: Consider a level close to the cathode Fermi level but still far above the anode Fermi level. Filling is reduced to $a'=af$, where $f$ is the cathode's Fermi occupation at the trap energy. The electron may also return to the cathode at a rate $c$. For the spin-degenerate level, $c=(a/2)(1-f)$, because the one trapped electron has one spin.

The occupation now relaxes at $\gamma'=a'+b+c$, and the anode current is $I'=a'b/\gamma'$. An exit to the anode still leaves the trap empty. The derivation from \eqref{eq:conditional} onward can be repeated with these quantities:
\begin{equation}
F'=1-\frac{2I'}{\gamma'}
=1-\frac{2a'b}{(a'+b+c)^2}.
\label{eq:reverse}
\end{equation}
It returns to \eqref{eq:fano} when $f\to1$ and $c\to0$. A level near the anode Fermi level needs a further rate, for entry from the anode, and \eqref{eq:reverse} does not cover it.

\section{A trap in an MgO barrier}

Q: You have a formula in terms of two rates. What do I carry over when I turn to an actual oxide?

A: The total entrance rate is $a$, the exit rate is $b$, and $\gamma=a+b$. The electron rate is $I=ab/\gamma$, and the long-time Fano factor is $F=(a^2+b^2)/\gamma^2$, with $S(0)=2eIF$ in SI units. These results need constant rates, negligible reverse jumps and at most one extra electron. The trap lies at distance $x$ from the cathode in an oxide of thickness $d$.

I take MgO between two metals, with $d=3.0$ nm, a bias of 1.5 V and a temperature of 300 K. The field is $1.5/3.0=0.5$ V/nm, or 5 MV/cm. The barrier at the cathode is $\Phi=3.0$ eV, the tunnelling mass is $m=0.4$ electron masses, and the trap lies $D=2.7$ eV below the local oxide band edge. These are rough values for a thin MgO barrier, not data for an identified defect.

Q: First convince me that this counts as large bias.

A: Measure energy from the cathode Fermi level. In atomic units the band edge at distance $s$ is $\Phi-\mathcal E s$, where $\mathcal E=V/d$. The trap level is
\begin{equation}
E=\Phi-\mathcal E x-D .
\end{equation}
At the midplane, $x=1.5$ nm, this is $3.0-0.75-2.7=-0.45$ eV. The anode Fermi level is at $-1.5$ eV, so the trap is 1.05 eV above it. With $kT=0.0259$ eV, the smaller margin is about $17\,kT$. Including the reverse jumps changes $F$ by $7\times10^{-9}$.

For comparison, hold both tunnelling barriers fixed and put the level 0.05 eV below the cathode Fermi level. Then $f\simeq0.87$, and the reverse jumps in \eqref{eq:reverse} raise $F$ by about 0.03. The condition concerns the position of the level, not the bias alone.

Q: How do you obtain the rates?

A: I use the leading exponential of the WKB approximation at the trap energy. The barrier height seen at $s$ is $h(s)=D+\mathcal E(x-s)$, and for a single parabolic band the decay constant is $\kappa=\sqrt{2mh}$. This neglects the valence band, whose influence so deep in the gap can raise both rates by more than ten times and also change their ratio. The rates are modelled as
\begin{equation}
a=2\nu e^{-A_L},\quad b=\nu e^{-A_R},\qquad
A_L=2\int_0^x\!\kappa\,ds,\quad A_R=2\int_x^d\!\kappa\,ds .
\end{equation}
The first factor of two counts the spins that may enter. I assume the same attempt rate $\nu$ at both electrodes. Since $dh=-\mathcal E\,ds$, integration of $\sqrt h$ gives
\begin{align}
A_L&=\frac{4\sqrt{2m}}{3\mathcal E}
\left[(D+\mathcal E x)^{3/2}-D^{3/2}\right],\\
A_R&=\frac{4\sqrt{2m}}{3\mathcal E}
\left[D^{3/2}-\bigl(D-\mathcal E(d-x)\bigr)^{3/2}\right].
\end{align}
The last height must stay positive. Here it is $2.7-0.75=1.95$ eV.

In eV and nm, $\sqrt{2m}$ becomes $3.24\ \mathrm{nm^{-1}eV^{-1/2}}$, so the common prefactor is $4(3.24)/(3\times0.5)=8.64\ \mathrm{eV^{-3/2}}$. Hence
\begin{align}
A_L&=8.64\,(3.45^{3/2}-2.70^{3/2})\simeq17.0,\\
A_R&=8.64\,(2.70^{3/2}-1.95^{3/2})\simeq14.8 .
\end{align}
For the rough value $\nu=10^{14}\ \mathrm{s^{-1}}$, the unrounded exponents give $a=8.0\times10^6\ \mathrm{s^{-1}}$ and $b=3.7\times10^7\ \mathrm{s^{-1}}$.

The Fano factor of the current through one trap now follows from its entrance and exit rates, and the WKB model has given both rates for a trap midway through a 3 nm MgO barrier. What remains is to find the noise these rates predict, and how it changes with trap position, lattice relaxation, direct tunnelling and the conditions of a real measurement.
